# Charged-Defect Density Frozen into a Chalcogenide Glass: test program

```python
"""Frozen charged-defect density in a chalcogenide glass.

Result under test: n = N0 exp(-E/(2 k Tf)) for each charged species.
N0: normal chalcogen sites per cm^3; E: effective free energy (eV) to
turn two normal sites into one positive and one negative centre;
Tf: freezing temperature (K); k: Boltzmann constant (eV/K).
Exact site counting gives n = N0 x/(1+2x), x = exp(-E/(2 k Tf)).
The program also tests neutrality, neutral centres and freezing, and
estimates disorder and Coulomb attraction between the centres.
Energies are in eV, lengths in nm, densities in cm^-3 unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import expi, gammaln

k = const.k / const.e
N0, E, Tf = 3.0e22, 0.8, 500.0
kT = k * Tf


def ideal_density(energy, temperature):
    return N0 * np.exp(-energy / (2 * k * temperature))


x = np.exp(-E / (2 * kT))
n = ideal_density(E, Tf)
n_depleted = N0 * x / (1 + 2 * x)
assert abs(n / 2.8e18 - 1) < 0.01

# Explicit canonical sum over the number of pairs on a finite set of sites.
# The remaining finite-size error is about 1/(4 * mean pair number).
sites = 1.0e8
pairs = np.arange(30000.0)
log_weight = (-2 * gammaln(pairs + 1) - gammaln(sites - 2 * pairs + 1)
              - pairs * E / kT)
weight = np.exp(log_weight - log_weight.max())
fraction_sum = np.sum(pairs * weight) / np.sum(weight) / sites
assert abs(fraction_sum / (n_depleted / N0) - 1) < 5e-5
assert abs(fraction_sum / x - 1) > 1e-4  # the sum resolves site depletion

# Neutral centres: double sum at a high test temperature, so that all
# species are common enough to be counted on a small set of sites.
U = 0.6
T_test, sites_test = 2000.0, 4000
x_test = np.exp(-E / (2 * k * T_test))
y_test = 2 * np.exp(-(E + U) / (2 * k * T_test))
pp = np.arange(1000.0)[:, None]
mm = np.arange(500.0)[None, :]
log_weight = (-2 * gammaln(pp + 1) - gammaln(mm + 1)
              - gammaln(sites_test - 2 * pp - mm + 1)
              - pp * E / (k * T_test)
              + mm * (np.log(2) - (E + U) / (2 * k * T_test)))
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
norm_test = 1 + 2 * x_test + y_test
assert abs(np.sum(pp * weight) / sites_test / (x_test / norm_test) - 1) < 2e-3
assert abs(np.sum(mm * weight) / sites_test / (y_test / norm_test) - 1) < 2e-3
n_neutral = 2 * N0 * np.exp(-(E + U) / (2 * kT))

# Neutrality including carriers. The Fermi level mu is measured from the
# point of equal charged-centre energies, placed 0.2 eV below midgap.
gap, band_density, offset = 1.8, 1.0e20, 0.2


def charged_species(mu):
    plus = N0 * np.exp(-(E / 2 + mu) / kT)
    minus = N0 * np.exp(-(E / 2 - mu) / kT)
    holes = band_density * np.exp(-(gap / 2 - offset + mu) / kT)
    electrons = band_density * np.exp(-(gap / 2 + offset - mu) / kT)
    return plus, minus, holes, electrons


def net_charge(mu):
    plus, minus, holes, electrons = charged_species(mu)
    return (plus + holes - minus - electrons) / n


mu_neutral = brentq(net_charge, -0.5, 0.5)
n_plus, n_minus, holes, electrons = charged_species(mu_neutral)
assert abs(n_minus / n_plus - 1) < 1e-4
assert abs(n_plus / n - 1) < 1e-4

# Freezing: second-order recombination and thermal generation on cooling.
# The reference cooling rate makes the freezing criterion hold at Tf.
barrier = 3.0


def equilibrium_ratio(T):
    return np.exp(-E / (2 * k) * (1 / T - 1 / Tf))


def recombination_per_kelvin(T, slowdown):
    return (slowdown * E / (4 * k * Tf**2)
            * np.exp(-barrier / k * (1 / T - 1 / Tf)))


def cool(slowdown):
    def rhs(T, v):
        eq = equilibrium_ratio(T)
        return (recombination_per_kelvin(T, slowdown)
                * (np.exp(v) - eq**2 * np.exp(-v)))
    run = solve_ivp(rhs, (600.0, 300.0), [np.log(equilibrium_ratio(600.0))],
                    method="Radau", t_eval=[600.0, 400.0, 300.0],
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return np.exp(run.y[0])


def freezing_mismatch(T):
    relaxation = 2 * recombination_per_kelvin(T, 10.0) * equilibrium_ratio(T)
    return np.log(relaxation * 2 * k * T**2 / E)


reference_run, slow_run = cool(1.0), cool(10.0)
Tf_slow = brentq(freezing_mismatch, 400.0, 500.0)
assert abs(reference_run[2] / reference_run[1] - 1) < 1e-4
assert abs(reference_run[2] - 1) < 0.2
predicted_drop = equilibrium_ratio(Tf_slow)
actual_drop = slow_run[2] / reference_run[2]
assert abs(actual_drop / predicted_drop - 1) < 0.03
n_room = ideal_density(E, 300.0)

# Sensitivities from finite differences, compared with the derivatives.
dE, dT = 1e-5, 1e-3
slope_E = np.log(ideal_density(E + dE, Tf) / ideal_density(E - dE, Tf)) / (2 * dE)
slope_T = np.log(ideal_density(E, Tf + dT) / ideal_density(E, Tf - dT)) / (2 * dT)
assert abs(slope_E * (-2 * kT) - 1) < 1e-6
assert abs(slope_T * 2 * k * Tf**2 / E - 1) < 1e-6

# Independent Gaussian spread in the formation energy of each centre.
spread = 0.05
disorder_factor = quad(
    lambda s: np.exp(-s**2 / 2 - spread * s / kT) / np.sqrt(2 * np.pi),
    -12, 12, epsabs=1e-11)[0]
assert abs(disorder_factor / np.exp(spread**2 / (2 * kT**2)) - 1) < 1e-7

# Coulomb attraction: bound pairs plus screened separated centres.
permittivity = 10.0
b = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9 / kT
cutoff = b / 2


def association_constant(contact):
    return 4 * np.pi * quad(lambda r: r**2 * np.exp(b / r), contact, cutoff)[0]


def association_primitive(r):
    return ((r**3 / 3 + b * r**2 / 6 + b**2 * r / 6) * np.exp(b / r)
            - b**3 / 6 * expi(b / r))


def separated_density(energy):
    z = ideal_density(energy, Tf) * 1e-21  # nm^-3

    def mismatch(log_ratio):
        kappa = np.sqrt(8 * np.pi * b * z * np.exp(log_ratio))
        return log_ratio - b * kappa / (2 * (1 + kappa * cutoff))
    return z * np.exp(brentq(mismatch, 0.0, 1.0)) * 1e21


def coulomb_densities(energy, contact):
    z = ideal_density(energy, Tf) * 1e-21
    bound = association_constant(contact) * z**2 * 1e21
    return separated_density(energy), bound


for contact in (0.4, 0.5):
    closed_form = 4 * np.pi * (association_primitive(cutoff)
                              - association_primitive(contact))
    assert abs(association_constant(contact) / closed_form - 1) < 1e-7

# Numerical linear screening problem outside a unit charge: u = r * potential.
kappa = np.sqrt(8 * np.pi * b * separated_density(E) * 1e-21)
mesh = np.linspace(cutoff, cutoff + 15 / kappa, 300)
guess = np.vstack((np.exp(-kappa * (mesh - cutoff)),
                   -kappa * np.exp(-kappa * (mesh - cutoff))))
screened = solve_bvp(
    lambda r, u: np.vstack((u[1], kappa**2 * u[0])),
    lambda left, right: np.array([cutoff * left[1] - left[0] + b, right[0]]),
    mesh, guess, tol=1e-7, max_nodes=20000)
assert screened.success
cloud_potential = screened.sol(cutoff)[0] / cutoff - b / cutoff
assert abs(cloud_potential / (-b * kappa / (1 + kappa * cutoff)) - 1) < 1e-4

print(f"Site density N0: {N0:.3e} cm^-3")
print(f"Effective pair free energy E: {E:.3f} eV")
print(f"Freezing temperature Tf: {Tf:.1f} K")
print(f"Thermal energy kTf: {kT:.6f} eV")
print(f"Exponent E/(2kTf): {E / (2 * kT):.4f} (no unit)")
print(f"Site fraction x of each sign: {x:.4e} (no unit)")
print(f"Density of each charged species: {n:.4e} cm^-3")
print(f"Same density converted: {n * 1e6:.4e} m^-3")
print(f"Density of both signs together: {2 * n:.4e} cm^-3")
print(f"Relative reduction by site depletion: {1 - n_depleted / n:.3e} (no unit)")
print(f"Explicit sum divided by depleted formula: {fraction_sum * N0 / n_depleted:.7f}")
print(f"Wrong density if factor 2 is omitted: {N0 * np.exp(-E / kT):.3e} cm^-3")
print(f"Mean spacing, both signs: {(2 * n * 1e-21)**(-1 / 3):.3f} nm")
print(f"Mean number of each sign in 20 nm cube: {n * 1e-21 * 20**3:.2f}")
print(f"Equilibrium density of each sign at 300 K: {n_room:.3e} cm^-3")
print(f"Frozen / 300 K equilibrium density: {n / n_room:.1f}")
print(f"Assumed U: {U:.2f} eV; neutral density: {n_neutral:.3e} cm^-3")
print(f"Neutral / one charged species: {n_neutral / n:.3e}")
print(f"Assumed gap: {gap:.2f} eV; band density: {band_density:.1e} cm^-3")
print(f"Assumed equal-energy point below midgap: {offset:.2f} eV")
print(f"Hole density at Tf: {holes:.3e} cm^-3")
print(f"Electron density at Tf: {electrons:.3e} cm^-3")
print(f"Relative difference of charged densities: {n_minus / n_plus - 1:.3e}")
print(f"Assumed relaxation barrier: {barrier:.2f} eV")
print(f"Cooling simulation / sharp-freezing density: {reference_run[2]:.4f}")
print(f"Freezing temperature, 10 times slower cooling: {Tf_slow:.2f} K")
print(f"Simulated density ratio, slow / reference: {actual_drop:.4f}")
print(f"Predicted density ratio, slow / reference: {predicted_drop:.4f}")
print(f"Density factor for E lower by 0.05 eV: {ideal_density(E - 0.05, Tf) / n:.3f}")
print(f"Density factor for Tf higher by 10 K: {ideal_density(E, Tf + 10) / n:.3f}")
print(f"Assumed spread per centre: {spread:.3f} eV; factor: {disorder_factor:.3f}")
print(f"Assumed relative permittivity: {permittivity:.1f} (no unit)")
print(f"Coulomb length b: {b:.3f} nm; pair cutoff b/2: {cutoff:.3f} nm")
print(f"Screening length for isolated E = 0.8 eV: {1 / kappa:.3f} nm")
for contact in (0.4, 0.5):
    separated, bound = coulomb_densities(E, contact)
    isolated_E = brentq(
        lambda energy: sum(coulomb_densities(energy, contact)) / n - 1, E, 1.3)
    assert isolated_E > E
    print(f"Contact {contact:.1f} nm, association K: {association_constant(contact):.1f} nm^3")
    print(f"  Separated centres of each sign: {separated:.3e} cm^-3")
    print(f"  Bound pairs: {bound:.3e} cm^-3")
    print(f"  Total of each sign: {separated + bound:.3e} cm^-3")
    print(f"  Total / ideal density: {(separated + bound) / n:.2f}")
    print(f"  Isolated-pair E matching ideal density: {isolated_E:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Site density N0: 3.000e+22 cm^-3
Effective pair free energy E: 0.800 eV
Freezing temperature Tf: 500.0 K
Thermal energy kTf: 0.043087 eV
Exponent E/(2kTf): 9.2836 (no unit)
Site fraction x of each sign: 9.2935e-05 (no unit)
Density of each charged species: 2.7880e+18 cm^-3
Same density converted: 2.7880e+24 m^-3
Density of both signs together: 5.5761e+18 cm^-3
Relative reduction by site depletion: 1.858e-04 (no unit)
Explicit sum divided by depleted formula: 0.9999731
Wrong density if factor 2 is omitted: 2.591e+14 cm^-3
Mean spacing, both signs: 5.639 nm
Mean number of each sign in 20 nm cube: 22.30
Equilibrium density of each sign at 300 K: 5.720e+15 cm^-3
Frozen / 300 K equilibrium density: 487.4
Assumed U: 0.60 eV; neutral density: 5.278e+15 cm^-3
Neutral / one charged species: 1.893e-03
Assumed gap: 1.80 eV; band density: 1.0e+20 cm^-3
Assumed equal-energy point below midgap: 0.20 eV
Hole density at Tf: 8.796e+12 cm^-3
Electron density at Tf: 8.175e+08 cm^-3
Relative difference of charged densities: 3.155e-06
Assumed relaxation barrier: 3.00 eV
Cooling simulation / sharp-freezing density: 1.1985
Freezing temperature, 10 times slower cooling: 486.16 K
Simulated density ratio, slow / reference: 0.7678
Predicted density ratio, slow / reference: 0.7678
Density factor for E lower by 0.05 eV: 1.786
Density factor for Tf higher by 10 K: 1.200
Assumed spread per centre: 0.050 eV; factor: 1.961
Assumed relative permittivity: 10.0 (no unit)
Coulomb length b: 3.342 nm; pair cutoff b/2: 1.671 nm
Screening length for isolated E = 0.8 eV: 1.601 nm
Contact 0.4 nm, association K: 1068.8 nm^3
  Separated centres of each sign: 4.646e+18 cm^-3
  Bound pairs: 8.308e+18 cm^-3
  Total of each sign: 1.295e+19 cm^-3
  Total / ideal density: 4.65
  Isolated-pair E matching ideal density: 0.8824 eV
Contact 0.5 nm, association K: 601.4 nm^3
  Separated centres of each sign: 4.646e+18 cm^-3
  Bound pairs: 4.674e+18 cm^-3
  Total of each sign: 9.321e+18 cm^-3
  Total / ideal density: 3.34
  Isolated-pair E matching ideal density: 0.8694 eV
ALL CHECKS PASSED
```
